**Spillage in a non-orthogonal numerical atomic basis and its gradient with respect to spherical-Bessel coefficients**

The orbitals are $\phi_{Ilm\zeta}=\sum_q c_{l\zeta q}\chi_{Ilmq}$ with $\chi=j_l(qr_I)Y_{lm}$ cut at $r_c$ and $j_l(qr_c)=0$, and the spillage of states $\psi_n$ with weights $w_n$ is $\sum_n w_n\langle\psi_n|1-P|\psi_n\rangle$ with $P=\sum|\phi\rangle S^{-1}\langle\phi|$. The result under test is $\partial\mathcal S/\partial c_{l\zeta q}=-2\,\mathrm{Re}\sum_n w_n\sum_{I,m}a^*_{Ilm\zeta,n}\langle\chi_{Ilmq}|1-P|\psi_n\rangle$ with $a_n=S^{-1}\langle\phi|\psi_n\rangle$; in the code `sigma` and `Q` are the overlaps $\langle\chi|\chi\rangle$ and $\langle\chi|\psi\rangle$, `N` is the norm of a primitive and $x=Nc$. The states are the occupied PBE orbitals of Cl$_2$ (ccECP, cc-pVTZ) at 3.8 and 4.6 bohr, with $r_c=6$ bohr and $q_{\max}=6$ bohr$^{-1}$. The program asserts that the matrix formula equals a QR projection on a real-space grid, that the gradient equals finite differences of that projection for six components and a random direction, of the matrix formula for all 52 components, and of a complex model with unequal weights, and that dropping the $\delta S$ term or $S^{-1}$ fails. It also asserts the accuracy of the grid, $P^2=P$, invariance and covariance under mixing of radial functions, $c_l^Tg_l=0$, the Hessian zero modes, the one-centre eigenvalue minimum against BFGS, and the ordering of the bounds. The output shows optimised spillages of $3.71\times10^{-3}$ (1s1p), $2.79\times10^{-3}$ (2s2p) and $6.96\times10^{-4}$ (2s2p1d), above the uncontracted value $6.39\times10^{-4}$ and the weight $3.15\times10^{-4}$ outside both spheres, while omitting $S^{-1}$ gives $-0.125$. These values belong to the cc-pVTZ reference orbitals and are not converged in the Gaussian basis: with aug-cc-pVTZ the three optimised spillages rise to about $4.40\times10^{-3}$, $3.09\times10^{-3}$ and $9.7\times10^{-4}$, the uncontracted value to $8.7\times10^{-4}$ and the outside weight to $4.9\times10^{-4}$.

## Verification by program

```python
# Spillage of reference states psi_n (weights w_n) outside a non-orthogonal basis
#   phi_{I l m z} = sum_q c_{l z q} chi_{I l m q},  chi = j_l(q r_I) Y_lm for r_I<rc, j_l(q rc)=0
#   spill = sum_n w_n <psi_n|1-P|psi_n>,  P = sum |phi> S^-1 <phi|
# Result under test, with a_n = S^-1 <phi|psi_n>:
#   d spill/d c_{l z q} = -2 Re sum_n w_n sum_{I,m} conj(a_{Ilmz,n}) <chi_{Ilmq}|1-P|psi_n>
# Independent road: QR projection on a real-space grid plus finite differences.
# sigma=<chi|chi>, Q=<chi|psi>, N=norm of a primitive, x=N*c. Atomic units.
import numpy as np
from math import factorial, pi
from scipy.special import spherical_jn as jn, lpmv
from scipy.optimize import brentq, minimize
from scipy.integrate import quad
from scipy.constants import physical_constants as pc
from pyscf import gto, dft, scf
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(1)
rc, qmax, bonds, LS = 6.0, 6.0, (3.8, 4.6), (0, 1, 2)
ang = pc['Bohr radius'][0]*1e10

def zeros(l):
    t = np.arange(0.5, qmax*rc + 1e-9, 0.05); f = jn(l, t)
    return np.array([brentq(lambda u: jn(l, u), t[i], t[i+1], xtol=1e-14)
                     for i in range(len(t)-1) if f[i]*f[i+1] < 0])
q = [zeros(l)/rc for l in LS]
nq = [len(k) for k in q]
assert np.allclose(q[0]*rc, pi*np.arange(1, nq[0]+1), atol=1e-11)
N = [np.sqrt(rc**3/2)*abs(jn(l+1, q[l]*rc)) for l in LS]
chans = [(I, l, m) for I in (0, 1) for l in LS for m in range(-l, l+1)]
off = np.concatenate([[0], np.cumsum([nq[l] for _, l, _ in chans])])
gx, gw = np.polynomial.legendre.leggauss(26)

def panels(b):
    b = sorted(set(b)); s = [(u, v) for u, v in zip(b[:-1], b[1:]) if v-u > 1e-12]
    return (np.concatenate([(u+v)/2+(v-u)/2*gx for u, v in s]),
            np.concatenate([(v-u)/2*gw for u, v in s]))

def structure(R):
    mol = gto.M(atom=[('Cl', (0, 0, 0)), ('Cl', (0, 0, R))], unit='Bohr',
                basis='ccecp-cc-pvtz', ecp='ccecp', verbose=0)
    mf = dft.RKS(mol); mf.xc = 'pbe'; mf.grids.level = 2; mf.conv_tol = 1e-10
    e = mf.kernel(); assert mf.converged
    mo = mf.mo_coeff[:, mf.mo_occ > 1]
    rA, rB, w = [], [], []
    for r, wr in zip(*panels([0, 1.2, rc-R, R-1.2, R, R+1.2, rc, rc+R, R+12])):
        lo, hi = abs(r-R), r+R
        s, ws = panels([lo, hi]+[b for b in (1.2, rc) if lo < b < hi])
        rA.append(np.full_like(s, r)); rB.append(s); w.append(wr*ws*r*s/R)
    rA, rB, sw = np.concatenate(rA), np.concatenate(rB), np.sqrt(np.concatenate(w))
    z = (rA**2-rB**2+R*R)/(2*R); rho = np.sqrt(np.maximum(rA**2-z*z, 0))
    ph = 2*pi*np.arange(7)/7
    xyz = np.vstack([np.c_[rho*np.cos(p), rho*np.sin(p), z] for p in ph])
    val = (mol.eval_gto('GTOval_sph', xyz) @ mo).reshape(7, len(z), -1)
    psi = {}
    for m in range(-3, 4):
        t = np.cos(m*ph)/np.sqrt(pi if m else 2*pi) if m >= 0 else np.sin(-m*ph)/np.sqrt(pi)
        psi[m] = np.tensordot(t*2*pi/7, val, 1)*sw[:, None]
    X = {}
    for I, (r, ct) in enumerate(((rA, z/rA), (rB, (z-R)/rB))):
        for l in LS:
            rad = jn(l, np.outer(r, q[l]))*(r < rc)[:, None]
            for m in range(l+1):
                th = np.sqrt((l+.5)*factorial(l-m)/factorial(l+m))*lpmv(m, l, np.clip(ct, -1, 1))
                X[I, l, m] = rad*(th*sw)[:, None]
    sig = np.zeros((off[-1],)*2); Q = np.zeros((off[-1], mo.shape[1]))
    for i, (I, l, m) in enumerate(chans):
        Q[off[i]:off[i+1]] = X[I, l, abs(m)].T @ psi[m]
        for j, (J, k, n) in enumerate(chans):
            if m == n:
                sig[off[i]:off[i+1], off[j]:off[j+1]] = X[I, l, abs(m)].T @ X[J, k, abs(m)]
    ov = sum(p.T @ p for p in psi.values())
    out = (rA > rc) & (rB > rc)
    return dict(R=R, e=e, nao=mol.nao, X=X, psi=psi, sigma=sig, Q=Q, ov=ov, nrm=np.diag(ov).copy(),
                outside=sum((p[out]**2).sum(0) for p in psi.values()), npts=len(z))

data = [structure(R) for R in bonds]
nst = sum(len(d['nrm']) for d in data)
Nall = np.concatenate([N[l] for _, l, _ in chans]); half = off[-1]//2
print(f"rc = {rc} bohr, qmax = {qmax} 1/bohr, qmax^2/2 = {qmax**2/2:.1f} Ha")
print(f"Bessel functions per l (s,p,d) = {nq}, primitives = {off[-1]}, states = {nst}")
print("q_1 (s,p,d) 1/bohr:", np.round([k[0] for k in q], 5), " N_1 bohr^1.5:", np.round([n[0] for n in N], 5))
for d in data:
    R = d['R']; d['w'] = np.full(len(d['nrm']), 1/nst)
    e1 = abs(d['ov']-np.eye(len(d['nrm']))).max()
    sn = d['sigma']/np.outer(Nall, Nall)
    e2 = max(abs(sn[:half, :half]-np.eye(half)).max(), abs(sn[half:, half:]-np.eye(half)).max())
    a_, b_ = q[0][0], q[0][2]
    ref = quad(lambda r: np.sin(a_*r)/a_*(np.cos(b_*abs(r-R))-np.cos(b_*min(r+R, rc)))/b_**2,
               0, rc, points=[rc-R, R], epsabs=1e-12)[0]/(2*R)
    assert e1 < 1e-6 and e2 < 1e-6 and abs(ref-d['sigma'][0, half+2]) < 1e-8
    print(f"R = {R} bohr ({R*ang:.4f} A): E_PBE = {d['e']:.5f} Ha, Gaussians = {d['nao']}, (rA,rB) points = {d['npts']}")
    print(f"  grid errors: orthonormality {e1:.1e}, one-centre {e2:.1e}; sigma(As1,Bs3) = {ref:.6f} bohr^3")

def formula(c, dat, ch=chans, drop_dS=False, detail=False):
    co = np.concatenate([[0], np.cumsum([c[l].shape[1] for _, l, _ in ch])])
    n = off[len(ch)]; C = np.zeros((n, co[-1]))
    for i, (_, l, _) in enumerate(ch):
        C[off[i]:off[i+1], co[i]:co[i+1]] = c[l]
    s = 0.0; G = np.zeros_like(C); info = []
    for d in dat:
        sC = d['sigma'][:n, :n] @ C; S = C.T @ sC; A = C.T @ d['Q'][:n]
        a = np.linalg.solve(S, A)
        each = d['nrm']-(A.conj()*a).sum(0).real
        s += d['w'] @ each
        res = d['Q'][:n] if drop_dS else d['Q'][:n]-sC @ a
        G += -2*((res*d['w']) @ a.conj().T).real
        if detail:
            info.append((each, d['nrm']-(abs(A)**2).sum(0), np.linalg.cond(S)))
    g = [np.zeros_like(k) for k in c]
    for i, (_, l, _) in enumerate(ch):
        g[l] += G[off[i]:off[i+1], co[i]:co[i+1]]
    return (s, g, info) if detail else (s, g)

def definition(c, uncontracted=False):
    s = 0.0
    for d in data:
        for am in range(4):
            y = np.hstack([d['psi'][m]*np.sqrt(d['w']) for m in sorted({am, -am})])
            cols = [d['X'][I, l, am] @ (np.diag(1/N[l]) if uncontracted else c[l])
                    for I in (0, 1) for l in LS if l >= am]
            if cols and sum(k.shape[1] for k in cols):
                Phi = np.hstack(cols)
                if uncontracted:
                    y = y-Phi @ np.linalg.lstsq(Phi, y, rcond=1e-10)[0]
                else:
                    U = np.linalg.qr(Phi)[0]; y = y-U @ (U.T @ y)
            s += (y**2).sum()
    return s

def slope(f, c, v, h=2e-4):
    F = lambda t: f([a+t*b for a, b in zip(c, v)])
    return (8*(F(h)-F(-h))-(F(2*h)-F(-2*h)))/(12*h)
dot = lambda g, v: sum((a*b).sum() for a, b in zip(g, v))
pack = lambda x: np.concatenate([k.ravel() for k in x])
def unpack(v, nz):
    p = np.cumsum([nq[l]*nz[l] for l in LS])[:-1]
    return [k.reshape(nq[l], nz[l]) for l, k in zip(LS, np.split(v, p))]
to_c = lambda x: [x[l]/N[l][:, None] for l in LS]
def fun_x(v, nz, ch):
    s, g = formula(to_c(unpack(v, nz)), data, ch)
    return s, pack([g[l]/N[l][:, None] for l in LS])
def ortho(x):
    o = []
    for k in x:
        if k.shape[1]:
            k = np.linalg.qr(k)[0]; k = k*np.sign(k[0])
        o.append(k)
    return o
def optimise(x, ch=chans):
    nz = [k.shape[1] for k in x]; x = ortho(x)
    for _ in range(4):
        r = minimize(fun_x, pack(x), args=(nz, ch), jac=True, method='BFGS',
                     options=dict(gtol=1e-9, maxiter=800))
        x = ortho(unpack(r.x, nz)); s, g = fun_x(pack(x), nz, ch)
        if np.linalg.norm(g) < 2e-7:
            break
    return x, s, np.linalg.norm(g)

# one-centre closed form against direct minimisation from a random start
one = chans[:len(chans)//2]; lam, vec = [], []
for l in LS:
    W = 0
    for d in data:
        for i, ch in enumerate(one):
            if ch[1] == l:
                Qt = d['Q'][off[i]:off[i+1]]/N[l][:, None]; W = W+(Qt*d['w']) @ Qt.T
    e, v = np.linalg.eigh(W); lam.append(e[::-1]); vec.append(v[:, ::-1]*np.sign(v[0, ::-1]))
nz = [2, 2, 1]
closed = sum(d['w'] @ d['nrm'] for d in data)-sum(lam[l][:nz[l]].sum() for l in LS)
s1 = optimise([rng.normal(size=(nq[l], nz[l])) for l in LS], one)[1]
assert abs(s1-closed) < 1e-6
print("one-centre eigenvalues s:", np.round(lam[0][:3], 5), "p:", np.round(lam[1][:3], 5), "d:", np.round(lam[2][:2], 5))
print(f"one-centre 2s2p1d minimum: eigenvalues {closed:.7f}, BFGS {s1:.7f}")

# gradient at the starting guess
c0 = to_c([vec[l][:, :nz[l]] for l in LS])
s0, g0, info0 = formula(c0, data, detail=True); sdef = definition(c0)
assert abs(s0-sdef) < 1e-10
print(f"start 2s2p1d spillage: formula {s0:.8e}, QR on grid {sdef:.8e}, cond S {info0[0][2]:.1f}")
gbad = formula(c0, data, drop_dS=True)[1]
print("gradient d spill/dc (bohr^1.5): l zeta iq  analytic  finite-diff  without dS")
worst = 0
for l, zt, k in ((0, 0, 0), (0, 1, 3), (1, 0, 1), (1, 1, 5), (2, 0, 0), (2, 0, 7)):
    v = [np.zeros_like(a) for a in c0]; v[l][k, zt] = 1
    fd = slope(definition, c0, v)
    assert abs(fd-g0[l][k, zt]) < 1e-8+1e-5*abs(fd)
    worst = max(worst, abs(fd-gbad[l][k, zt]))
    print(f"  {l} {zt+1} {k+1}  {g0[l][k, zt]: .7e} {fd: .7e} {gbad[l][k, zt]: .4e}")
assert worst > 1e-2
v = [rng.normal(size=a.shape) for a in c0]; v = [a/np.sqrt(dot(v, v)) for a in v]
fd = slope(definition, c0, v); assert abs(fd-dot(g0, v)) < 1e-8+1e-5*abs(fd)
print(f"random direction: analytic {dot(g0, v):.7e}, finite-diff {fd:.7e}")
flat = pack(c0); err = 0
for i in range(len(flat)):
    u = np.zeros(len(flat)); u[i] = 1
    err = max(err, abs(slope(lambda c: formula(c, data)[0], c0, unpack(u, nz))-pack(g0)[i]))
assert err < 1e-7
print(f"all {len(flat)} components, max deviation {err:.1e}; |g| = {np.linalg.norm(pack(g0)):.4e}")

# projector property on the grid (m=0 block, normalised orbitals)
Phi = np.hstack([data[0]['X'][I, l, 0] @ c0[l] for I in (0, 1) for l in LS]); y = data[0]['psi'][0]
Si = np.linalg.inv(Phi.T @ Phi)
P = lambda u: Phi @ (Si @ (Phi.T @ u)); Pn = lambda u: Phi @ (Phi.T @ u)
e1, e2 = np.linalg.norm(P(P(y))-P(y)), np.linalg.norm(Pn(Pn(y))-Pn(y))
assert e1 < 1e-10 and e2 > 1e-2 and abs(Phi.T @ (y-P(y))).max() < 1e-10
print(f"|(P^2-P)psi|: with S^-1 {e1:.1e}, without {e2:.3f}")

# gauge invariance
M = [np.eye(n)+0.5*rng.normal(size=(n, n)) for n in nz]
cM = [a @ m for a, m in zip(c0, M)]; sM, gM = formula(cM, data)
e1 = max(abs(a.T @ g).max() for a, g in zip(c0, g0))
e2 = max(abs(gM[l]-g0[l] @ np.linalg.inv(M[l]).T).max() for l in LS)
assert abs(definition(cM)-s0) < 1e-10 and e1 < 1e-10 and e2 < 1e-9
print(f"gauge: |spill change| {abs(sM-s0):.1e}, max|c^T g| {e1:.1e}, covariance {e2:.1e}")

# complex model with unequal weights
V = rng.normal(size=(300, off[-1]))+1j*rng.normal(size=(300, off[-1]))
Y = rng.normal(size=(300, 4))+1j*rng.normal(size=(300, 4)); Y /= np.linalg.norm(Y, axis=0)
wz = np.array([.1, .2, .3, .4])
mod = [dict(sigma=V.conj().T @ V, Q=V.conj().T @ Y, nrm=np.ones(4), w=wz)]
def def_complex(c):
    U = np.linalg.qr(np.hstack([V[:, off[i]:off[i+1]] @ c[l] for i, (_, l, _) in enumerate(chans)]))[0]
    return wz @ (abs(Y-U @ (U.conj().T @ Y))**2).sum(0)
sz, gz = formula(c0, mod); fz = slope(def_complex, c0, v)
assert abs(sz-def_complex(c0)) < 1e-11 and abs(fz-dot(gz, v)) < 1e-9
print(f"complex model slope: analytic {dot(gz, v):.8e}, finite-diff {fz:.8e}")

# optimisation of nested bases, Hessian and bounds
def hessian(x):
    n = [k.shape[1] for k in x]; p = pack(x); h = 1e-4; E = np.eye(len(p))
    H = np.array([(fun_x(p+h*u, n, chans)[1]-fun_x(p-h*u, n, chans)[1])/(2*h) for u in E])
    return (H+H.T)/2
x = [vec[0][:, :1], vec[1][:, :1], vec[2][:, :0]]; res = []
for name, add in (('1s1p', {}), ('2s2p', {0: 1, 1: 1}), ('2s2p1d', {2: 0})):
    x = [np.c_[x[l], vec[l][:, add[l]]] if l in add else x[l] for l in LS]
    before = formula(to_c(x), data)[0]
    if res:
        assert before <= res[-1]+1e-12
    x, s, gn = optimise(x); res.append(s)
    assert gn < 2e-5 and abs(definition(to_c(x))-s) < 1e-10
    H = hessian(x); ev = np.linalg.eigvalsh(H); ng = sum(k.shape[1]**2 for k in x)
    for l in LS:
        for i in range(x[l].shape[1]):
            for j in range(x[l].shape[1]):
                u = [np.zeros_like(k) for k in x]; u[l][:, i] = x[l][:, j]
                assert np.linalg.norm(H @ pack(u)) < 1e-4
    assert ev[0] > -1e-4
    print(f"{name}: start {before:.5e}, optimum {s:.5e}, |g_x| {gn:.1e}, electrons lost of 14: {14*s:.5f}")
    print(f"  Hessian: {ng} gauge modes <= {abs(ev[:ng]).max():.1e}, next {ev[ng]:.3e}, largest {ev[-1]:.3f}")
    if name == '1s1p':
        assert (abs(ev) < 1e-4).sum() == 2 and ev[2] > 1e-3
        cs = to_c(x)
        print("  c_s (bohr^-1.5), q1..q6:", np.round(cs[0][:6, 0], 4))
        print("  c_p (bohr^-1.5), q1..q6:", np.round(cs[1][:6, 0], 4))
s, g, info = formula(to_c(x), data, detail=True)
naive = sum(d['w'] @ i[1] for d, i in zip(data, info))
assert abs(naive-s) > 1e-3
floor = definition(None, uncontracted=True); outside = sum(d['w'] @ d['outside'] for d in data)
assert 0 < outside <= floor <= res[2] <= res[1] <= res[0] <= 1
print("  c_d (bohr^-1.5), q1..q6:", np.round(to_c(x)[2][:6, 0], 4))
for d, i in zip(data, info):
    print(f"2s2p1d, R={d['R']}: 1e3*spill per state", np.round(1e3*i[0], 3), f"cond S {i[2]:.1f}")
print(f"2s2p1d optimum evaluated without S^-1 (normalised orbitals): {naive:.5f}")
print(f"uncontracted primitive set: {floor:.5e}; weight outside both spheres: {outside:.5e}")
print("all assertions hold")
```

Running it gives:

```
rc = 6.0 bohr, qmax = 6.0 1/bohr, qmax^2/2 = 18.0 Ha
Bessel functions per l (s,p,d) = [11, 10, 10], primitives = 182, states = 14
q_1 (s,p,d) 1/bohr: [0.5236  0.7489  0.96058]  N_1 bohr^1.5: [3.30797 2.25756 1.72042]
R = 3.8 bohr (2.0109 A): E_PBE = -29.88792 Ha, Gaussians = 58, (rA,rB) points = 10140
  grid errors: orthonormality 8.7e-11, one-centre 6.6e-11; sigma(As1,Bs3) = 0.306643 bohr^3
R = 4.6 bohr (2.4342 A): E_PBE = -29.85669 Ha, Gaussians = 58, (rA,rB) points = 10140
  grid errors: orthonormality 7.9e-11, one-centre 4.2e-11; sigma(As1,Bs3) = 0.306830 bohr^3
one-centre eigenvalues s: [0.14241 0.0127  0.00285] p: [0.38171 0.03776 0.00407] d: [0.07895 0.01234]
one-centre 2s2p1d minimum: eigenvalues 0.3464685, BFGS 0.3464685
start 2s2p1d spillage: formula 5.36260756e-03, QR on grid 5.36260756e-03, cond S 35.2
gradient d spill/dc (bohr^1.5): l zeta iq  analytic  finite-diff  without dS
  0 1 1   2.9567175e-03  2.9567175e-03 -1.2817e+00
  0 2 4  -4.5479985e-05 -4.5479985e-05  1.5057e-04
  1 1 2   3.0068839e-02  3.0068839e-02 -1.2033e+00
  1 2 6  -9.6221742e-05 -9.6221742e-05  1.0531e-03
  2 1 1  -6.4226082e-06 -6.4226082e-06  4.3206e-03
  2 1 8   6.1658018e-07  6.1658018e-07  7.6080e-05
random direction: analytic 3.8639548e-03, finite-diff 3.8639548e-03
all 52 components, max deviation 4.4e-13; |g| = 8.5026e-02
|(P^2-P)psi|: with S^-1 1.0e-14, without 2.104
gauge: |spill change| 2.3e-17, max|c^T g| 1.4e-16, covariance 2.1e-16
complex model slope: analytic 3.84590295e-03, finite-diff 3.84590295e-03
1s1p: start 6.82957e-03, optimum 3.70823e-03, |g_x| 1.2e-09, electrons lost of 14: 0.05192
  Hessian: 2 gauge modes <= 2.7e-08, next 4.810e-01, largest 1.410
  c_s (bohr^-1.5), q1..q6: [ 0.211   0.3811  0.2657  0.0565 -0.0924 -0.1729]
  c_p (bohr^-1.5), q1..q6: [0.2827 0.456  0.426  0.2879 0.1841 0.0685]
2s2p: start 3.07050e-03, optimum 2.78543e-03, |g_x| 1.3e-09, electrons lost of 14: 0.03900
  Hessian: 8 gauge modes <= 1.6e-08, next 1.669e-04, largest 1.417
2s2p1d: start 2.64292e-03, optimum 6.95951e-04, |g_x| 1.1e-08, electrons lost of 14: 0.00974
  Hessian: 9 gauge modes <= 1.7e-08, next 1.298e-04, largest 1.398
  c_d (bohr^-1.5), q1..q6: [0.1969 0.595  0.6497 0.4354 0.3301 0.2985]
2s2p1d, R=3.8: 1e3*spill per state [0.202 0.109 0.79  1.29  1.29  0.679 0.679] cond S 21.4
2s2p1d, R=4.6: 1e3*spill per state [0.098 0.082 0.833 1.158 1.158 0.688 0.688] cond S 9.4
2s2p1d optimum evaluated without S^-1 (normalised orbitals): -0.12515
uncontracted primitive set: 6.39192e-04; weight outside both spheres: 3.15221e-04
all assertions hold
```
